\section*{Particle Conservation from Phi, and Its Loss with Bare Propagators}

\section{What has to be conserved}

\textbf{Q.} I have a dot between two leads and an approximate self-energy. Dyson's equation is solved without further approximation. Why should I worry about current balance at all?

\textbf{A.} Because Dyson's equation accepts any self-energy, including one that creates electrons. To see where they would enter, take an interacting region with one-body matrix $h$, coupled to noninteracting leads $\alpha=L,R$. On the Keldysh contour, with $\hbar=1$ for now,
\begin{equation}
G_{ij}(z,z')=-i\langle T c_i(z)c_j^\dagger(z')\rangle ,\qquad
N(z)=-i\,\mathrm{Tr}\,G(z,z^+),
\end{equation}
where $z^+$ lies just after $z$ on the contour and $i,j$ include spin. The total self-energy is $\Sigma_{\rm tot}=\Sigma+\sum_\alpha\Sigma_\alpha$, with $\Sigma$ from the interaction and $\Sigma_\alpha$ from the leads. The two forms of Dyson's equation are
\begin{align}
i\partial_zG-hG&=\delta(z,z')+\int d\bar z\,\Sigma_{\rm tot}(z,\bar z)G(\bar z,z'),\\
-i\partial_{z'}G-Gh&=\delta(z,z')+\int d\bar z\,G(z,\bar z)\Sigma_{\rm tot}(\bar z,z').
\end{align}
Subtract them, set $z'=z^+$ and take the trace. The commutator $[h,G]$ has no trace. Since $dN/dt=-i\,\mathrm{Tr}(\partial_z+\partial_{z'})G$ and $(-i)(-i)=-1$,
\begin{equation}
\frac{dN}{dt}=\sum_\alpha J_\alpha+S,\qquad
J_\alpha=-\int d\bar z\,\mathrm{Tr}\,[\Sigma_\alpha(z,\bar z)G(\bar z,z)-G(z,\bar z)\Sigma_\alpha(\bar z,z)].
\label{cont}
\end{equation}
$S$ is the same expression with $\Sigma$ in place of $\Sigma_\alpha$. It is the rate at which the interaction term supplies particles, and it ought to be zero.

\textbf{Q.} You call $J_\alpha$ a current. So far it is only a piece of an equation.

\textbf{A.} Compute the loss rate of lead $\alpha$ directly. For one dot orbital $d$ and tunnelling $\sum_k(V_kd^\dagger c_k+\mathrm{h.c.})$, Heisenberg's equation gives
\begin{equation}
-\frac{dN_\alpha}{dt}=\sum_k\left(-iV_k\langle d^\dagger c_k\rangle+iV_k^*\langle c_k^\dagger d\rangle\right)
=\sum_k\left(-V_kG_{kd}+V_k^*G_{dk}\right)(z,z^+),
\end{equation}
because $\langle d^\dagger c_k\rangle=-iG_{kd}(z,z^+)$, and likewise for the other average. The lead is noninteracting, so $G_{kd}=\int g_kV_k^*G$ and $G_{dk}=\int GV_kg_k$. With $\Sigma_\alpha=\sum_k|V_k|^2g_k$ this is $J_\alpha$ in (\ref{cont}). It is positive for particles entering the dot.

\section{The role of Phi}

\textbf{Q.} Then what makes $S$ vanish? The exact $\Sigma$ surely does it, but I have thrown diagrams away.

\textbf{A.} It suffices that the diagrams kept come from one functional. Let $\Phi[G]$ be a sum of closed diagrams, and define $\Sigma$ by
\begin{equation}
\delta\Phi=\int dz\,dz'\,\mathrm{Tr}\,\Sigma(z,z')\,\delta G(z',z).
\label{phi}
\end{equation}
Now change the argument of $\Phi$ by a phase that depends on contour time,
\begin{equation}
G(z,z')\to e^{i\Lambda(z)}G(z,z')e^{-i\Lambda(z')} .
\label{gauge}
\end{equation}
A line ending at $z$ brings $e^{i\Lambda(z)}$, and a line starting there brings $e^{-i\Lambda(z)}$. The interaction is instantaneous and conserves number, so each vertex has as many lines entering as leaving. All phases cancel, diagram by diagram, and $\delta\Phi=0$ whichever closed diagrams were kept.

\textbf{Q.} On the two branches of the contour the physical phase is the same. May $\Lambda$ differ between them?

\textbf{A.} Yes. $\Phi$ is defined for any function $G$ of two contour arguments, and the cancellation is algebraic. The transformed $G$ need not describe a physical state. I let $\Lambda$ vanish at the contour ends, so no boundary condition is touched. To first order $\delta G(z',z)=i[\Lambda(z')-\Lambda(z)]G(z',z)$, and (\ref{phi}) becomes
\begin{equation}
0=i\int dz\,dz'\,[\Lambda(z')-\Lambda(z)]\,\mathrm{Tr}\,\Sigma(z,z')G(z',z).
\end{equation}
Exchange the names $z,z'$ in the first term and use the cyclic trace:
\begin{equation}
0=i\int dz\,\Lambda(z)\int dz'\,\mathrm{Tr}\,[G(z,z')\Sigma(z',z)-\Sigma(z,z')G(z',z)].
\end{equation}
Since $\Lambda(z)$ is arbitrary, the inner integral vanishes at every $z$. That integral is $S$. Hence
\begin{equation}
\frac{dN}{dt}=\sum_\alpha J_\alpha ,
\end{equation}
which is Baym's theorem for particle number.

\textbf{Q.} Where did you use self-consistency? I saw none.

\textbf{A.} It sits in the letter $G$. In (\ref{phi}) the $G$ multiplying $\Sigma$ is the one at which $\Phi$ was differentiated. In (\ref{cont}) the $G$ multiplying $\Sigma$ is the solution of Dyson's equation. The proof needs them to be the same function.

The distinction can be tested by replacing the contour with four points and $G$ with random complex $4\times4$ matrices. With $\Sigma$ from a numerical derivative of the second-order $\Phi$ given below, the largest diagonal element of $\Sigma G-G\Sigma$ is $1.9\times10^{-11}$, which is the error of the finite differences. If the same $\Sigma$ is combined with a different random $G$, it is $3.32$.

\section{Second Born on the Anderson dot}

\textbf{Q.} Give me a definite self-energy, with its signs.

\textbf{A.} Take one level with
\begin{equation}
H_{\rm dot}=\xi(n_\uparrow+n_\downarrow)+U(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12).
\end{equation}
The interaction enters the equation of motion of $c_\uparrow$ through $A=U(n_\downarrow-\frac12)c_\uparrow$. Its average gives the Hartree shift $U(\langle n_\downarrow\rangle-\frac12)$. The irreducible second-order part is $-i\langle TA(1)A^\dagger(2)\rangle$ with the density fluctuations contracted by Wick's theorem:
\begin{align}
\langle T\delta n_\downarrow(1)\delta n_\downarrow(2)\rangle
&=[iG_\downarrow(1,2)]\,[-iG_\downarrow(2,1)]=G_\downarrow(1,2)G_\downarrow(2,1),\\
\Sigma_\uparrow(1,2)&=U^2G_\uparrow(1,2)G_\downarrow(1,2)G_\downarrow(2,1).
\label{born}
\end{align}
The minus sign in the second bracket comes from reordering $c^\dagger(1)c(2)$. Both terms follow from
\begin{align}
\Phi&=iU\!\int\! dz\,(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)\nonumber\\
&\quad+\frac{U^2}{2}\!\int\! d1\,d2\,G_\uparrow(1,2)G_\uparrow(2,1)G_\downarrow(1,2)G_\downarrow(2,1).
\end{align}
In the first term $\delta n_\uparrow=-i\,\delta G_\uparrow(z,z^+)$ and $i(-i)=1$. In the second, the two $G_\uparrow$ factors contribute equally and cancel the $\frac12$.

\textbf{Q.} I would like that $U^2$ coefficient checked against something that contains no diagrams.

\textbf{A.} Couple the dot at $\xi=0$ to a single site at zero energy with hopping $t$, at half filling and zero temperature. The bare dot propagator has poles at $\pm t$, each of weight $\frac12$, the lower one filled. Two particles and a hole cost $3t$ with weight $(\frac12)^3$, and the reverse process gives $-3t$. So
\begin{equation}
\Sigma(z)=\frac{U^2}{8}\left(\frac1{z-3t}+\frac1{z+3t}\right),
\end{equation}
where $z$ is now a complex energy. For $U=0.05t$ and $z=0.7it$ it equals $-4.610\times10^{-5}\,it$. Exact diagonalization of the two-site problem gives the same four digits. The agreement is this close because higher orders vanish in this small model. With the $\Sigma$ above, the poles of $G$ obey $z^4-(10t^2+U^2/4)z^2+9t^4=0$, and so do the exact excitation energies $\pm\sqrt{4t^2+U^2/16}\pm\sqrt{t^2+U^2/16}$. The pole weights agree too, since they are fixed by the total weight $1$ and the second moment $t^2+U^2/4$. The test therefore confirms the coefficient, but says nothing about the accuracy of second order in other systems.

\section{Steady currents}

\textbf{Q.} In a steady state $dN/dt=0$ anyway. Does that not force the currents to balance?

\textbf{A.} It forces $J_L+J_R+S=0$, which is weaker. Assume that the steady state has forgotten its preparation, so real-time functions suffice. The lesser part of a contour product is $(\Sigma G)^<=\Sigma^rG^<+\Sigma^<G^a$, and similarly for $(G\Sigma)^<$. For a single level,
\begin{align}
(\Sigma G-G\Sigma)^<&=(\Sigma^r-\Sigma^a)G^<-\Sigma^<(G^r-G^a)\nonumber\\
&=(\Sigma^>-\Sigma^<)G^<-\Sigma^<(G^>-G^<)=\Sigma^>G^<-\Sigma^<G^> .
\end{align}
Restoring $\hbar$, and including the minus sign of (\ref{cont}), per spin,
\begin{equation}
J_\alpha=\int\frac{dE}{h}\,[\Sigma_\alpha^<G^>-\Sigma_\alpha^>G^<],\qquad
S=\int\frac{dE}{h}\,[\Sigma^<G^>-\Sigma^>G^<].
\label{JS}
\end{equation}
The Keldysh equation $G^\lessgtr=|G^r|^2\Sigma_{\rm tot}^\lessgtr$ then gives
\begin{equation}
\Sigma_{\rm tot}^<G^>-\Sigma_{\rm tot}^>G^<=|G^r|^2(\Sigma_{\rm tot}^<\Sigma_{\rm tot}^>-\Sigma_{\rm tot}^>\Sigma_{\rm tot}^<)=0
\end{equation}
at each energy, whatever $\Sigma$ is. A constant occupation therefore says nothing about the quality of $\Sigma$. Equation (\ref{JS}) also shows what a bad $\Sigma$ does: it has the form of a third lead. A conserving $\Sigma$ makes this lead draw no net current.

\textbf{Q.} And second Born with bare lines does not?

\textbf{A.} Let $g$ be the propagator at $U=0$ and fixed $\xi$, with the leads attached. Insert $g$ in the Hartree term and in (\ref{born}), then solve Dyson's equation once for $G$. I call this the one-shot scheme. In energy space the product (\ref{born}) becomes
\begin{equation}
\Sigma^<(E)=U^2\!\int\!\frac{dE_1dE_2}{(2\pi)^2}\,g^<(E_1)g^<(E_2)g^>(E_3),\quad E_3=E_1+E_2-E,
\end{equation}
and $\Sigma^>$ has $<$ and $>$ exchanged. Put both in $S$. In the second term rename $E_1\leftrightarrow E_3$ and $E_2\leftrightarrow E$, which preserves $E_1+E_2=E_3+E$. The result is
\begin{equation}
S=\frac{U^2}{h}\!\int\!\frac{dE\,dE_1dE_2}{(2\pi)^2}\,g^<(E_1)g^>(E_3)
\,[g^<(E_2)G^>(E)-G^<(E_2)g^>(E)].
\label{leak}
\end{equation}
If all four lines are the same function, the bracket is zero: each collision appears once as a gain and once as a loss. With three lines $g$ and one line $G$, this pairing is lost.

\textbf{Q.} Lost pairing is not yet a nonzero integral. How large is it for weak interaction?

\textbf{A.} Write $G=g+\delta G$. The part with four bare lines vanishes, so $S$ is $U^2$ times something linear in $\delta G$. To first order in $U$ only the Hartree shift $\Delta=U(n_0-\frac12)$ contributes, where $n_0$ is the bare occupation per spin. Since $1/(1/g^r-\Delta)\simeq g^r(1+g^r\Delta)$,
\begin{equation}
\delta G^\lessgtr\simeq2\Delta\,\mathrm{Re}(g^r)\,g^\lessgtr .
\end{equation}
Substitution in (\ref{JS}) gives
\begin{equation}
S\simeq 2U(n_0-\tfrac12)\int\frac{dE}{h}\,\mathrm{Re}(g^r)\,[\Sigma^<g^>-\Sigma^>g^<].
\end{equation}
The bracket integrates to zero by itself, but the weight $\mathrm{Re}\,g^r$ varies with energy. As $\Sigma\propto U^2$, the imbalance generically starts at $U^3$. For the dot treated below, doubling $U$ from $0.001$ to $0.002$ meV gives a power of $2.99$.

Two consequences follow. A current expanded strictly to order $U^2$ balances. If $g$ already contains the self-consistent Hartree level, then $\delta G$ is of order $U^2$ and the imbalance starts no earlier than $U^4$. That reduces the fault at small $U$ without removing its cause.

\section{When the bare scheme still balances}

\textbf{Q.} Could I be misled by a convenient special case?

\textbf{A.} Yes. Two cases can be shown in a few lines. The first is equilibrium. With $x=(E-\mu)/k_BT$, one has $g^>=-e^{x}g^<$. The three factors in $\Sigma$ give
\begin{equation}
\frac{\Sigma^>}{\Sigma^<}=\frac{(-e^{x_1})(-e^{x_2})}{-e^{x_3}}=-e^{x_1+x_2-x_3}=-e^x .
\end{equation}
The Keldysh equation passes the same ratio to $G$, so the integrand of $S$ vanishes at each energy.

The second case is a symmetric dot under bias: $\xi=0$, equal couplings with an even energy dependence, and $\mu_{L,R}=\pm eV/2$. Then $f_L(-E)=1-f_R(E)$, so $\Sigma_L^<(-E)=-\Sigma_R^>(E)$. Also $g^r(-E)=-g^r(E)^*$, hence $g^<(-E)=-g^>(E)$. This fixes $n_0=\frac12$ and removes the Hartree shift. Three factors $g$ give $\Sigma^<(-E)=-\Sigma^>(E)$, and $G$ inherits the relation. Changing $E\to-E$ in $J_L$,
\begin{equation}
J_L=\int\frac{dE}{h}\,[\Sigma_R^>G^<-\Sigma_R^<G^>]=-J_R .
\end{equation}
Balance here is a gift of symmetry. It does not certify the method away from this point.

These cases are not the only ones. If the bias window covers the whole lead band, then $f_L=1$ and $f_R=0$ wherever the dot has weight. With couplings of the same shape, $g^>/g^<=-\Gamma_R/\Gamma_L$ at every energy, and the equilibrium argument works with this constant in place of $-e^x$. The imbalance can also pass through zero by accident, as happens below.

\section{A biased dot in numbers}

\textbf{Q.} Then break the symmetry and show me the missing current.

\textbf{A.} Take $\Gamma_L=0.2$ meV, $\Gamma_R=0.6$ meV, $\xi=0.4$ meV, $U=1.2$ meV, a bias of $1$ mV and $T=1$ K. The couplings carry an envelope $W^2/(E^2+W^2)$ with $W=10$ meV, held fixed when bias is applied. Electrical currents $I_\alpha$ are quoted as $e$ times the electron rate into the dot, summed over both spins. The prefactor is $2e/h$, or $77.48$ nA per meV of integral.

At $U=0$, (\ref{JS}) gives $I_L=-I_R=31.78$ nA. As a test of the formula, I evolved an initially empty dot with 400 levels per lead, spaced by $0.2$ meV, up to $t=20\,\hbar/\mathrm{meV}$. The particle loss of the left lead then gives $31.77$ nA.

With interaction, the bare occupation is $n_0=0.235$ per spin, so the one-shot Hartree shift is $1.2\times(0.235-0.5)=-0.32$ meV. The one-shot currents are
\begin{equation}
I_L=35.85\ \mathrm{nA},\qquad I_R=-37.20\ \mathrm{nA},\qquad I_L+I_R=-1.35\ \mathrm{nA}.
\end{equation}
Relative to the mean through-current $(35.85+37.20)/2=36.52$ nA, the imbalance is $-3.7\%$. The collision term, evaluated separately, is $+1.35$ nA.

\textbf{Q.} Might that be a grid error?

\textbf{A.} Doubling the energy window at fixed spacing changes the imbalance by less than $0.001$ nA. On the original grid, iterating $G$ and $\Sigma$ to self-consistency gives $I_L=34.51$ nA and $I_R=-34.51$ nA, with a sum of $4.5\times10^{-10}$ nA in magnitude. The fault thus goes away when the lines in $\Sigma$ are replaced by the solution, with the same diagrams.

\textbf{Q.} A few per cent seems tolerable.

\textbf{A.} Consider what it means. Dividing by the electron charge,
\begin{equation}
\frac{1.35\times10^{-9}\ \mathrm{A}}{1.602\times10^{-19}\ \mathrm{C}}=8.4\times10^{9}\ \mathrm{s^{-1}} .
\end{equation}
More electrons leave than enter, and the self-energy supplies the difference. The one-shot dot holds $2\times0.356=0.71$ electrons. Without that source, this net outflow would remove them in about $0.712/(8.43\times10^9\ \mathrm{s^{-1}})=84$ ps if it stayed constant. Yet the calculated occupation is stationary.

Quoting $(I_L-I_R)/2$ hides the imbalance but does not repair the calculation: $36.5$ nA is still $6\%$ above the self-consistent value.

\textbf{Q.} Does the error simply grow with $U$ and with bias?

\textbf{A.} With the other parameters fixed, it grows with $U$ over the four values calculated: $-0.06$, $-0.97$, $-3.7$ and $-7.1\%$ at $U=0.4$, $0.8$, $1.2$ and $1.6$ meV. These points do not follow the cubic law. Between the first two, the absolute imbalance rises from $0.020$ to $0.362$ nA, a factor of $18$ instead of $8$. Higher powers of $U$ already matter there, and they even reverse the sign: $I_L+I_R$ is positive for very small $U$, crosses zero near $U=0.15$ meV and is negative at all four values above. At the crossing the one-shot currents balance by accident.

With bias it is not monotonic. At $U=1.2$ meV the imbalance is $-0.9$, $-3.7$, $-4.0$ and $-1.7\%$ at $0.5$, $1$, $2$ and $3$ mV. A small value at one bias is therefore no assurance for another.

The equilibrium and symmetric cases also appear in the numbers. At zero bias the sum is $6\times10^{-10}$ nA in magnitude. For $\xi=0$ and $\Gamma_L=\Gamma_R=0.4$ meV, at $1$ mV and $U=1.2$ meV, the one-shot current is $42.4$ nA and the sum only $1.1\times10^{-6}$ nA.

\section{What conservation does not buy}

\textbf{Q.} So the self-consistent $34.5$ nA is the right current for a real dot?

\textbf{A.} No. It is a balanced current in an approximate theory of a simplified dot. One measure of the omitted diagrams is the factor gained when a ladder is extended by one rung, of order $U|\partial n_0/\partial\xi|=0.35$ here. Third-order terms could thus be a sizeable fraction of the second-order self-energy. This is an estimate of size, not an error bar on the current.

Nor do the parameters describe an actual GaAs dot. Level widths of $0.8$ meV are large for gate-defined devices, and $U=1.2$ meV is too low for a radius of $30$ nm: a uniformly charged disk of that size, with relative permittivity $12.9$, gives about $6$ meV, and a metal gate $50$ nm away lowers this only to about $5$ meV. A dot wide enough to have $U=1.2$ meV would have several orbitals within the level width: with the same gate its radius would be about $90$ nm, and the mean spacing estimated as below would be about $0.27$ meV. Even the small dot is not a single level. With a rough effective mass of $0.067m_e$ and area $A=\pi(30\ \mathrm{nm})^2$, the mean orbital spacing is $2\pi\hbar^2/(m^*A)=2.5$ meV. This is an average over many orbitals, and the gap above the lowest one depends on the confinement. A second orbital $2.5$ meV higher, with the same couplings and $U=0$, would carry $1.1$ nA on its own, about $3\%$ of the current. That is its whole effect only if it couples to separate lead channels. If both orbitals share one channel per lead, their amplitudes interfere, and the $U=0$ current moves from $31.8$ nA to $34.5$ or $26.5$ nA, by $+9\%$ or $-17\%$, depending on the relative sign of the couplings. In a disk with hard walls the first gap is larger, $5.6$ meV, and the two orbitals there would together carry about $0.5$ nA on their own; with shared channels, interference again shifts the current by about $+9\%$ or $-17\%$. Bias can also move the level capacitively: an upward shift by a tenth of the bias energy, $0.1$ meV here, lowers the self-consistent current to $33.8$ nA, by $2\%$. Doubling the lead bandwidth changes it by $0.4\%$.

\textbf{Q.} Some of these corrections are as large as the imbalance, or larger. Why insist on removing it?

\textbf{A.} Because they are of a different kind. A second orbital or a shifted level changes the value of the current but leaves one current to speak of. The imbalance leaves two, and the model offers no place for the difference to go.

\section*{Computed results}
\begin{verbatim}
Gauge defect, second-order Phi: 1.9e-11 (dimensionless)
Gauge defect, third-order Phi: 3.2e-10 (dimensionless)
Defect, Sigma and G mismatched: 3.32 (dimensionless)
Defect, Phi not invariant: 3.53 (dimensionless)
ED test: U/hopping = 0.05, z/hopping = 0.7i
ED Im Sigma/hopping: -4.61012e-05
Second-order Im Sigma/hopping: -4.61012e-05
Level xi = 0.4 meV, U = 1.2 meV, band = 10.0 meV
Gamma_L = 0.2 meV, Gamma_R = 0.6 meV
Bias = 1.0 mV, T = 1.0 K, kT = 0.0862 meV
2e/h times 1 meV = 77.481 nA
U=0 I_L, I_R, formula: 31.7819, -31.7819 nA
U=0 I_L, I_R, time evolution: 31.7744, -31.7751 nA
Occupation per spin, bare: 0.2349
Occupation per spin, one-shot: 0.3558
Occupation per spin, self-cons.: 0.3202
One-shot I_L, I_R: 35.8469, -37.1981 nA
One-shot I_L + I_R: -1.35117 nA = -3.700 %
One-shot collision term S: 1.35117 nA
Same I_L + I_R, doubled window: -1.35125 nA
Missing rate: -8.433e+09 electrons/s
Self-consistent I_L, I_R: 34.5111, -34.5111 nA
Self-consistent |I_L + I_R|: 4.5e-10 nA
|S| with all four lines bare: 5.0e-16 nA
Leading power of U in imbalance: 2.991
One-shot |I_L + I_R| at zero bias: 6.3e-10 nA
Symmetric dot (xi=0, 0.4/0.4 meV) I_L: 42.3655 nA
Symmetric dot |I_L + I_R|: 1.1e-06 nA
Sweep over U at 1 mV: one-shot I_L, I_R (nA), imbalance (%)
  U=0.4 meV: 35.6169, -35.6368, -0.056
  U=0.8 meV: 37.2240, -37.5860, -0.968
  U=1.2 meV: 35.8469, -37.1981, -3.700
  U=1.6 meV: 31.6983, -34.0264, -7.084
Sweep over bias at U = 1.2 meV: same columns
  V=0.5 mV: 22.2890, -22.4925, -0.909
  V=1.0 mV: 35.8469, -37.1981, -3.700
  V=2.0 mV: 51.3212, -53.4046, -3.979
  V=3.0 mV: 59.8975, -60.9531, -1.747
Dot radius 30 nm, mass 0.067 m_e: spacing 2.53 meV
Neglected second orbital, U=0 current: 1.100 nA
Next ladder rung factor U|dn/dxi|: 0.348
Self-cons. I_L, level shifted by 0.1 eV_bias: 33.7567 nA
Self-cons. I_L, lead band doubled: 34.3818 nA
\end{verbatim}
